# Quadratic vacancy enthalpy and the bias of high-temperature Arrhenius fits: a numerical check

```python
# Result under test: if the vacancy formation entropy is S = alpha*T, then
#   H(T) = H0 + alpha*T^2/2,  G(T) = H0 - alpha*T^2/2,
# and a straight Arrhenius fit of ln c against 1/T returns
#   H_fit = H0 + (alpha/2)*<Ti*Tj>,  S_fit = (alpha/2)*<Ti+Tj>,
# with pair weights wi*wj*(1/Ti-1/Tj)^2, so H_fit > H0 for alpha > 0.
# Symbols: H0 enthalpy extrapolated to T = 0 (eV), alpha entropy slope
# (eV/K^2), c vacancy site fraction, kB Boltzmann constant (eV/K).
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq

kB = constants.k / constants.e
rng = np.random.default_rng(7)

# Illustrative values; alpha and the zero constant entropy are free choices
H0 = 1.10
alpha = 2.5e-7
temps = np.linspace(1000.0, 1350.0, 8)
T_low, T_high = temps[0], temps[-1]
binding = 0.10          # divacancy binding energy, eV
coordination = 12       # fcc nearest neighbours
theta = 250.0           # Einstein temperature, K
scatter = 0.05          # relative scatter of measured c


def enthalpy(T):
    return H0 + alpha * T**2 / 2


def gibbs(T):
    return H0 - alpha * T**2 / 2


def log_c(T):
    return -gibbs(T) / (kB * T)


def arrhenius_fit(T, lnc, weights=None):
    """Weighted straight-line fit; returns enthalpy (eV), entropy (eV/K)."""
    root_w = None if weights is None else np.sqrt(weights)
    slope, intercept = np.polyfit(1 / T, lnc, 1, w=root_w)
    return -kB * slope, kB * intercept


def pair_average(T, weights, values):
    x = 1 / T
    pair_w = np.outer(weights, weights) * (x[:, None] - x[None, :])**2
    return np.sum(pair_w * values) / np.sum(pair_w)


# --- Local model: bond stretch u modulating two transverse vibrations ---
def local_free_energy(stiffness, coupling, kt):
    """Classical free energy by quadrature, in reduced units."""
    s = np.linspace(-8, 8, 129)
    r = np.linspace(-40, 40, 641)
    u = s * np.sqrt(kt / stiffness)
    spring = np.exp(-2 * coupling * u)
    one_mode = np.exp(-0.5 * spring[:, None] * r**2).sum(axis=1)
    one_mode *= (r[1] - r[0]) * np.sqrt(kt)
    z = np.sum(np.exp(-s**2 / 2) * one_mode**2)
    z *= (s[1] - s[0]) * np.sqrt(kt / stiffness)
    return -kt * np.log(z)


K_def, g_def, K_bulk, g_bulk = 0.6, 0.3, 1.0, 0.2


def local_formation_F(kt):
    return (local_free_energy(K_def, g_def, kt)
            - local_free_energy(K_bulk, g_bulk, kt))


local_S0 = 0.5 * np.log(K_bulk / K_def)
local_slope = 4 * (g_def**2 / K_def - g_bulk**2 / K_bulk)
local_entropy = {}
for kt in (0.1, 0.2, 0.4):
    d = 0.01
    S_num = -(local_formation_F(kt + d) - local_formation_F(kt - d)) / (2 * d)
    local_entropy[kt] = S_num
    assert abs(S_num - (local_S0 + local_slope * kt)) < 1e-5

# --- Zero-point version of the local shift, valid only for a slow stretch:
# kB*T replaced by hbar*omega/2 ---
g_small, e_zero = 0.02, 0.5


def stretch_force(u):
    return u - 2 * g_small * e_zero * np.exp(-g_small * u)


u_min = brentq(stretch_force, 0, 1, xtol=1e-14)
shift_num = (u_min**2 / 2 + 2 * e_zero * np.exp(-g_small * u_min)
             - 2 * e_zero)
assert abs(shift_num / (-(2 * g_small * e_zero)**2 / 2) - 1) < 2e-3

# --- Thermodynamics: integrate S, then differentiate G/T by 1/T ---
for S_const in (0.0, 1.5 * kB):
    def gibbs_integrated(T):
        return H0 - quad(lambda t: S_const + alpha * t, 0, T)[0]
    for T in (300.0, 900.0, 1350.0):
        assert abs(gibbs_integrated(T) - (gibbs(T) - S_const * T)) < 1e-10
        x, h = 1 / T, 1e-4 / T
        H_num = (gibbs_integrated(1 / (x + h)) * (x + h)
                 - gibbs_integrated(1 / (x - h)) * (x - h)) / (2 * h)
        assert abs(H_num - enthalpy(T)) < 1e-7

# --- Equilibrium site fraction from the crystal free energy ---
for T in (1000.0, 1350.0):
    reduced_G = gibbs(T) / (kB * T)

    def crystal_energy(log_n):
        n = np.exp(log_n)   # vacancies per atom
        return n * reduced_G - np.log1p(n) + n * (log_n - np.log1p(n))
    best = minimize_scalar(crystal_energy, bounds=(-20, -1),
                           method="bounded", options={"xatol": 1e-10})
    n_best = np.exp(best.x)
    assert abs(n_best / (1 + n_best) / np.exp(log_c(T)) - 1) < 1e-5

# --- Regression: library fits against the pair formula ---
for trial in range(40):
    T = rng.uniform(500, 1400, 7)
    w = rng.uniform(0.2, 3.0, 7)
    slope_S = alpha * rng.choice([-1, 1]) * rng.uniform(0.3, 2)
    S_const = rng.uniform(-2, 2) * kB
    lnc = -(H0 - S_const * T - slope_S * T**2 / 2) / (kB * T)
    H_lib, S_lib = arrhenius_fit(T, lnc, w)
    H_pair = H0 + slope_S / 2 * pair_average(T, w, np.outer(T, T))
    S_pair = S_const + slope_S / 2 * pair_average(T, w, T[:, None] + T)
    assert abs(H_lib - H_pair) < 1e-9 and abs(S_lib - S_pair) < 1e-11
    ends = H0 + slope_S / 2 * np.array([T.min()**2, T.max()**2])
    assert ends.min() < H_lib < ends.max()
    assert (H_lib - H0) * slope_S > 0

H_fit, S_fit = arrhenius_fit(temps, log_c(temps))
T_eff = np.sqrt(pair_average(temps, np.ones(8), np.outer(temps, temps)))
residual = log_c(temps) - (S_fit - H_fit / temps) / kB
rms_residual = np.sqrt(np.mean(residual**2))

# --- Two-point line: deviation inside and outside the window ---
ends = np.array([T_low, T_high])
H_two, S_two = arrhenius_fit(ends, log_c(ends))


def line_error(T):
    return (S_two - H_two / T) / kB - log_c(T)


for T in (400.0, 600.0, 1100.0, 1500.0):
    formula = -alpha * (T - T_low) * (T - T_high) / (2 * kB * T)
    assert abs(line_error(T) - formula) < 1e-8
peak = minimize_scalar(lambda T: -line_error(T), bounds=(T_low, T_high),
                       method="bounded", options={"xatol": 1e-6})
bow = alpha * (np.sqrt(T_high) - np.sqrt(T_low))**2 / (2 * kB)
assert abs(peak.x - np.sqrt(T_low * T_high)) < 0.1
assert abs(-peak.fun - bow) < 1e-8
T_use = 600.0
ratio_two = np.exp(line_error(T_use))
ratio_fit = np.exp((S_fit - H_fit / T_use) / kB - log_c(T_use))

# --- Standard errors for scattered data; columns scaled by 1000 K ---
x = 1000 / temps
designs = {"Arrhenius": np.column_stack([x, np.ones(8)]),
           "linear-S": np.column_stack([x, 1 / x]),
           "three": np.column_stack([x, 1 / x, np.ones(8)])}
noise = rng.normal(0, scatter, (8, 20000))
error_H = {}
for name, A in designs.items():
    cov = np.linalg.inv(A.T @ A) * scatter**2
    error_H[name] = 1000 * kB * np.sqrt(cov[0, 0])
    sampled = 1000 * kB * np.std((np.linalg.pinv(A) @ noise)[0])
    assert abs(sampled / error_H[name] - 1) < 0.03
coef = np.linalg.lstsq(designs["linear-S"], log_c(temps), rcond=None)[0]
H0_back, alpha_back = -1000 * kB * coef[0], 2 * kB * coef[1] / 1000
assert abs(H0_back - H0) < 1e-9 and abs(alpha_back / alpha - 1) < 1e-8
coef_b = np.linalg.lstsq(designs["linear-S"], log_c(temps) + 1.0,
                         rcond=None)[0]
bias_S0 = -1000 * kB * coef_b[0] - H0

# --- Pair law: enumerate a 4x4 periodic lattice gas (4 neighbours) ---
states = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1)
states = states.reshape(-1, 4, 4)
pairs = (states * np.roll(states, 1, 1)
         + states * np.roll(states, 1, 2)).sum(axis=(1, 2))
fugacity, reduced_binding = 1e-5, 0.9
boltz = (fugacity**states.sum(axis=(1, 2)).astype(float)
         * np.exp(reduced_binding * pairs))
pairs_per_site = np.sum(boltz * pairs) / np.sum(boltz) / 16
assert abs(pairs_per_site / (2 * fugacity**2 * np.exp(reduced_binding))
           - 1) < 1e-3

# --- Neglected effects, sized through the same fit ---
pair_share = (coordination * np.exp(log_c(temps))
              * np.exp(binding / (kB * temps)))
shift_pairs = arrhenius_fit(temps, log_c(temps) + np.log1p(pair_share))[0]
shift_pairs -= H_fit

modes = 36
softening = np.exp(-1 / modes)   # gives 1 kB in the classical limit


def oscillator_F(th, T):
    return kB * th / 2 + kB * T * np.log(-np.expm1(-th / T))


def harmonic_G(T):
    return modes * (oscillator_F(softening * theta, T)
                    - oscillator_F(theta, T))


S_harm = -(harmonic_G(1351.0) - harmonic_G(1349.0)) / 2
assert abs(S_harm / kB - 1) < 0.01
shift_quantum_fit = arrhenius_fit(
    temps, log_c(temps) - harmonic_G(temps) / (kB * temps))[0] - H_fit
shift_zero_point = modes * kB * theta * (softening - 1) / 2
assert abs(harmonic_G(1.0) - shift_zero_point) < 1e-9
shift_local_zero = -alpha / 2 * (theta / 2)**2

beta = 0.1 * alpha / T_high      # extra entropy beta*T^2
shift_cubic = arrhenius_fit(
    temps, log_c(temps) + beta * temps**2 / (3 * kB))[0] - H_fit

# --- Report ---
to_kJ = constants.e * constants.N_A / 1000
print("Local model, reduced units: S/kB at kT = 0.1, 0.2, 0.4:",
      " ".join(f"{v:.5f}" for v in local_entropy.values()))
print(f"Local model: constant {local_S0:.5f}, slope {local_slope:.4f}")
print(f"Input H0 = {H0:.3f} eV, alpha = {alpha:.2e} eV/K^2")
print(f"alpha/kB = {alpha / kB:.3e} 1/K")
print("Temperatures (K):", " ".join(f"{t:.0f}" for t in temps))
for T in (300.0, 600.0, 1000.0, 1350.0):
    print(f"T = {T:.0f} K: S = {alpha * T / kB:.3f} kB, "
          f"H = {enthalpy(T):.4f} eV, G = {gibbs(T):.4f} eV, "
          f"c = {np.exp(log_c(T)):.3e}")
print(f"Eight-point fit: H_fit = {H_fit:.4f} eV = {H_fit * to_kJ:.1f} kJ/mol")
print(f"H0 = {H0 * to_kJ:.1f} kJ/mol")
print(f"Overestimate H_fit - H0 = {H_fit - H0:.4f} eV "
      f"({100 * (H_fit / H0 - 1):.1f} % of H0)")
print(f"Fitted entropy S_fit = {S_fit / kB:.3f} kB")
print(f"Effective temperature sqrt<TiTj> = {T_eff:.1f} K")
print(f"rms residual of ln c in the fit = {rms_residual:.4f}")
print(f"Two-point line: H = {H_two:.4f} eV, S = {S_two / kB:.3f} kB")
print(f"Largest two-point deviation of ln c inside the window = {bow:.4f} at {peak.x:.1f} K")
print(f"c(line)/c(true) at {T_use:.0f} K: two-point {ratio_two:.3f}, "
      f"eight-point {ratio_fit:.3f}")
print(f"Assumed scatter of c = {100 * scatter:.0f} %")
print(f"Standard error of H_fit, Arrhenius = {error_H['Arrhenius']:.4f} eV")
print(f"Standard error of H0, fit in 1/T and T = "
      f"{error_H['linear-S']:.4f} eV")
print(f"Standard error of H0, three parameters = {error_H['three']:.3f} eV")
print(f"Noise-free fit in 1/T and T: H0 = {H0_back:.4f} eV, "
      f"alpha = {alpha_back:.3e} eV/K^2")
print(f"Bias of that H0 if S0 = 1 kB is ignored = {bias_S0:.4f} eV")
print(f"Divacancies: binding {binding:.2f} eV, vacancies in pairs / single "
      f"at 1350 K = {100 * pair_share[-1]:.2f} %")
print(f"Divacancy shift of H_fit, chance pairs counted twice = {shift_pairs:+.4f} eV")
print(f"Quantum vibrations: Einstein temperature {theta:.0f} K, "
      f"{modes} modes, frequency ratio {softening:.4f}")
print(f"Harmonic entropy at 1350 K = {S_harm / kB:.4f} kB")
print(f"Quantum harmonic shift of H_fit = {shift_quantum_fit:+.5f} eV")
print(f"Harmonic zero-point shift of 0 K enthalpy = "
      f"{shift_zero_point:+.4f} eV")
print(f"Local anharmonic zero-point shift, slow stretch only = {shift_local_zero:+.4f} eV")
print(f"Quadratic entropy term (10 % at 1350 K): shift of H_fit = "
      f"{shift_cubic:+.4f} eV")
print("finished without a failed check")
```

It prints:

```
Local model, reduced units: S/kB at kT = 0.1, 0.2, 0.4: 0.29941 0.34341 0.43141
Local model: constant 0.25541, slope 0.4400
Input H0 = 1.100 eV, alpha = 2.50e-07 eV/K^2
alpha/kB = 2.901e-03 1/K
Temperatures (K): 1000 1050 1100 1150 1200 1250 1300 1350
T = 300 K: S = 0.870 kB, H = 1.1113 eV, G = 1.0888 eV, c = 5.126e-19
T = 600 K: S = 1.741 kB, H = 1.1450 eV, G = 1.0550 eV, c = 1.375e-09
T = 1000 K: S = 2.901 kB, H = 1.2250 eV, G = 0.9750 eV, c = 1.220e-05
T = 1350 K: S = 3.917 kB, H = 1.3278 eV, G = 0.8722 eV, c = 5.546e-04
Eight-point fit: H_fit = 1.2684 eV = 122.4 kJ/mol
H0 = 106.1 kJ/mol
Overestimate H_fit - H0 = 0.1684 eV (15.3 % of H0)
Fitted entropy S_fit = 3.384 kB
Effective temperature sqrt<TiTj> = 1160.8 K
rms residual of ln c in the fit = 0.0142
Two-point line: H = 1.2688 eV, S = 3.409 kB
Largest two-point deviation of ln c inside the window = 0.0380 at 1161.9 K
c(line)/c(true) at 600 K: two-point 0.484, eight-point 0.475
Assumed scatter of c = 5 %
Standard error of H_fit, Arrhenius = 0.0180 eV
Standard error of H0, fit in 1/T and T = 0.0091 eV
Standard error of H0, three parameters = 0.210 eV
Noise-free fit in 1/T and T: H0 = 1.1000 eV, alpha = 2.500e-07 eV/K^2
Bias of that H0 if S0 = 1 kB is ignored = -0.0499 eV
Divacancies: binding 0.10 eV, vacancies in pairs / single at 1350 K = 1.57 %
Divacancy shift of H_fit, chance pairs counted twice = +0.0046 eV
Quantum vibrations: Einstein temperature 250 K, 36 modes, frequency ratio 0.9726
Harmonic entropy at 1350 K = 0.9972 kB
Quantum harmonic shift of H_fit = -0.00076 eV
Harmonic zero-point shift of 0 K enthalpy = -0.0106 eV
Local anharmonic zero-point shift, slow stretch only = -0.0020 eV
Quadratic entropy term (10 % at 1350 K): shift of H_fit = +0.0195 eV
finished without a failed check
```
